# Falling threshold voltage and the stability of parallel power transistors

**Q:** I parallel power transistors without worry when their on-resistance rises with temperature. A device that runs hot becomes more resistive, passes current to its neighbours and cools. Isn't that enough for stability?

**A:** It is a sound argument for the on-state. Let $N$ equal devices share gate, drain and source nodes and carry a load current $NI$. They share the on-state voltage $V$, so a device of resistance $R$ that conducts for a fraction $D$ of the time dissipates $p=DV^2/R$. Now warm some devices and cool others so that the temperature changes add to zero. To first order $\sum 1/R$ is unchanged, hence so is $V$, and

$$\frac{dp}{dT}=-\frac{DV^2}{R^2}\frac{dR}{dT}=-a\,p,\qquad a=\frac1R\frac{dR}{dT}.$$

With $a>0$ the hot device dissipates less. But this describes a device that is fully on.

**Q:** What changes while it is switching?

**A:** With an inductive load and a clamp diode, the device carries current at high drain voltage. It is then in saturation, and the gate sets its current. I take the square law

$$i=\frac K2u^2,\qquad u=v_G-V_{th}.$$

Both parameters fall with temperature: $dV_{th}/dT=-\gamma$ and $dK/dT=-\kappa K$. At fixed gate voltage $du/dT=+\gamma$, so

$$\frac{\partial i}{\partial T}=\frac{u^2}{2}\frac{dK}{dT}+Ku\gamma=i\left(\frac{2\gamma}{u}-\kappa\right).$$

The mobility loss contained in $\kappa$ lowers the current, while the threshold drop raises it. The threshold wins when $u<u_z=2\gamma/\kappa$. Below that overdrive the hottest device takes more current, whatever the sign of $a$.

**Q:** The gate voltage isn't fixed, though. The load fixes the total current, so the gate must adjust.

**A:** It adjusts to the average temperature. Let $V_p$ be the gate voltage at which the devices together carry $NI$, and let $g_m=\partial i/\partial v_G$. Constant total current requires

$$N g_m\,\delta V_p+\frac{\partial i}{\partial T}\sum_k\delta T_k=0.$$

If the $\delta T_k$ add to zero, $\delta V_p=0$ to first order. The load therefore protects against a common increase of current, but not against its redistribution.

**Q:** Switching lasts a fraction of a microsecond. Can so short an imbalance matter to a junction that responds in milliseconds?

**A:** It recurs every cycle, so we need the energy. During turn-on the gate rises at slope $s$ while the diode holds the drain at $V_{bus}$. From threshold to the plateau, with $u$ now denoting the plateau overdrive, one device absorbs

$$V_{bus}\int_0^{u/s}\frac K2(st)^2dt=V_{bus}\frac{Ku^3}{6s}.$$

The drain voltage then falls linearly to nearly zero in a time $t_v$ at constant gate voltage, which adds $V_{bus}(Ku^2/2)(t_v/2)$. For equal devices $Ku^2=2I$, so

$$E=V_{bus}I\left(\frac{u}{3s}+\frac{t_v}{2}\right).$$

Turn-off runs the same sequence backwards and costs the same in this model, which has constant gate current and capacitances, an ideal diode and no output capacitance.

For the temperature slope I return to the forms in $K$ and $u$, hold $V_p$ fixed, and differentiate. The first term has relative slope $3\gamma/u-\kappa$, the second $2\gamma/u-\kappa$:

$$\frac{dE}{dT}=V_{bus}I\left[\frac1s\left(\gamma-\frac{\kappa u}{3}\right)+\frac{t_v}{2}\left(\frac{2\gamma}{u}-\kappa\right)\right]\equiv bE.$$

**Q:** So one effect cools the hot device and another heats it. Which wins?

**A:** Let each junction have thermal resistance $R_{th}$ to a common isothermal sink at $T_s$, and heat capacity $C_{th}$. If the switching period is much shorter than $\tau=R_{th}C_{th}$, the mean power suffices:

$$C_{th}\frac{dT_k}{dt}=P_k-\frac{T_k-T_s}{R_{th}}.$$

There are two edges per cycle at frequency $f$. Subtracting the equations of two devices that differ by a small $\theta$ gives

$$C_{th}\frac{d\theta}{dt}=\left(2fbE-ap-\frac1{R_{th}}\right)\theta.$$

Multiply by $R_{th}$, and name the temperature rises due to each loss, $\Delta T_{sw}=2fER_{th}$ and $\Delta T_{on}=pR_{th}$:

$$\tau\frac{d\theta}{dt}=(G-1)\theta,\qquad G=b\,\Delta T_{sw}-a\,\Delta T_{on}.$$

Equal sharing survives small differences if $G<1$ and is lost if $G>1$. A positive $a$ helps, but its help is weighted by the conduction heating alone. All $N-1$ independent differences have this same $G$.

**Q:** And if all the devices warm together?

**A:** Then each current stays at $I$, and the on-state loss $DI^2R$ rises with relative slope $+a$. The plateau overdrive $u=\sqrt{2I/K}$ grows with relative slope $\kappa/2$, which affects the current-rise part of $E$ alone. The common gain is therefore $(\kappa/2)\Delta T_{rise}+a\Delta T_{on}$, where $\Delta T_{rise}$ is that part's share of $\Delta T_{sw}$. It too must stay below one. Here the positive resistance coefficient is destabilizing.

**Q:** Show me numbers. I suspect $G=1$ needs absurd ones.

**A:** Take two transistors loosely modelled on vertical fin-channel $\beta$-Ga$_2$O$_3$ devices, of 0.1 cm² at 600 V and 5 A each, with $D=0.5$. The parameters are assumed, not measured on one device: $\gamma=5$ mV/K, $K=12$ A/V² at 300 K falling as $1/T$, $R_{th}=2$ K/W, and a sink at 310 K. The gate drive is slow, $s=0.02$ V/ns and $t_v=120$ ns. The remaining inputs are in the numerical output.

Solving for the junction temperature together with $G=1$ gives 137 kHz and 442 K. There $u=1.108$ V and $\kappa=1/T=2.26\times10^{-3}$ K⁻¹, so $u_z=4.42$ V, well above $u$. The edge energy is

$$E=3000\ \mathrm W\times(18.5+60)\ \mathrm{ns}=235\ \mu\mathrm J.$$

In its slope, the current rise contributes $3000\times0.00417/(2\times10^7)$ J/K $=0.62$ μJ/K and the voltage transition $3000\times60\times10^{-9}\times0.00676$ J/K $=1.22$ μJ/K. The sum is 1.84 μJ/K, so $b=7.8\times10^{-3}$ K⁻¹.

A time-stepped solution of the circuit, with the resistive region of the transistor, the drift resistance and a very small output capacitance included, gives 236 μJ and 1.85 μJ/K when averaged over turn-on and turn-off.

**Q:** And my resistance coefficient?

**A:** It is positive, $a=3.6\times10^{-3}$ K⁻¹, with $R=116$ mΩ. But the conduction loss is $0.5\times25\times0.116=1.45$ W, a rise of 2.9 K, against 129 K from switching:

$$G=1.0105-0.0105=1.$$

The resistance supplies about one percent of the balance. That belongs to this example, where switching loss is 44 times conduction loss. At the same junction temperature but 24 A per device, with the frequency lowered until the two losses are equal, $G$ is about $-0.07$ and sharing is stable. At the critical point with 5 A per device, the common gain is 0.045, so the devices are stable as a group while their equal sharing is at its limit.

Hold the junctions 20 K apart about this point. A relative current slope $c$ gives the hot device a share $\tfrac12+c\theta/4$. In the on-state $c=-a$ and the share is 48.2 %. On the plateau $c=2\gamma/u-\kappa$ and it is 53.4 %. The hot device also reaches threshold 100 mV, or 5 ns, earlier.

**Q:** How do you know the threshold is to blame, and not switching loss as such?

**A:** Set $\gamma=0$ and keep the frequency, the mean junction temperature and the other parameters. The difference gain becomes $-0.30$: the hot device now takes less switching loss, because its $K$ is lower.

**Q:** My devices are never identical. What does a threshold mismatch do below the critical frequency?

**A:** Let one threshold be lower by $\delta$. Differentiating the two energy terms with respect to $u$ gives $V_{bus}Ku^2/(2s)=V_{bus}I/s$ and $V_{bus}Kut_v/2=V_{bus}It_v/u$. Lowering the threshold also reduces the channel resistance $R_{ch}=1/(Ku_{on})$, where $u_{on}$ is the on-state overdrive. At fixed $V$ that adds $p\,R_{ch}/(Ru_{on})$. The power slope is therefore

$$S=2fV_{bus}I\left(\frac1s+\frac{t_v}{u}\right)+\frac{p\,R_{ch}}{R\,u_{on}}.$$

In the steady state $\theta/R_{th}=G\theta/R_{th}+S\delta$, so

$$\theta=\frac{R_{th}S\,\delta}{1-G}.$$

The mismatch is amplified by $1/(1-G)$. At 80 % of the critical frequency the formula gives 1.11 K per millivolt, and integrating the nonlinear heat equations with 1 mV gives the same. For 20 mV, with the sink held at 310 K, those equations give:

| $f/f_c$ | $G$ | junctions (K) | hot share on plateau |
|---|---|---|---|
| 0.50 | 0.51 | 379, 373 | 52 % |
| 0.80 | 0.81 | 426, 404 | 55 % |
| 0.95 | 0.95 | 481, 393 | 66 % |

So there is serious concentration before equal sharing is formally unstable. With $\gamma=0$ the last case has a difference of 4 K instead of 88 K.

The table is for two devices. With three or more, one hot device can draw on several cold ones, and a strongly unequal steady state already exists below $G=1$. For four devices it appears at about 81 % of the critical frequency. If one of the four has a threshold 20 mV below the others, sharing is lost abruptly between 80 % and 90 % of that frequency, and the model then runs to temperatures far outside its range.

**Q:** And above the critical frequency?

**A:** At 105 %, identical devices that start 0.02 K apart separate at a rate of 2.4 s⁻¹. They settle at 563 K and 353 K, with 84 % of the plateau current in the hot one. For two devices the final separation grows continuously from zero, roughly as $\sqrt{G-1}$ (about 100 K at 101 %), and at 105 % it stops before the hot device carries the whole load current, which is only an outer bound. The model contains no failure mechanism, so this end state does not mean that a packaged device would survive.

**Q:** When may I still rely on my rule?

**A:** When switching heat is small: as $f\to0$, $G\to-a\Delta T_{on}$, which is negative. There is also a simple sufficient condition. Both relative slopes in $E$ are below $3\gamma/u$, so $b<3\gamma/u$. With $a>0$, small differences therefore cannot grow if $\Delta T_{sw}<u/(3\gamma)$, which is 74 K for $u=1.108$ V. Large overdrive helps as well: for $u>3\gamma/\kappa$ both slopes are negative. For the same $\Delta T_{sw}$, $s$ and $t_v$, a lower current is less favourable, since $u$ is then smaller and $b$ larger.

A faster gate also helps. Doubling the gate current doubles $s$ and halves $t_v$, which halves $E$ and leaves $b$ alone. The critical frequency doubles, at the same junction temperature.

**Q:** How close is this to real gallium oxide devices?

**A:** The drift layer is reasonable: its peak field is 1.5 MV/cm, against a rough material limit of 8 MV/cm. The junction temperature of 442 K is near the upper end of usual package ratings.

The most important assumption is $\gamma$. In an ideal channel of this doping, the shift of the Fermi level lowers the extrapolated threshold, the one used in the square law, by less than 1 mV/K. A value of 5 mV/K needs a further cause, such as interface traps that change their charge on heating. With $\gamma=1$ mV/K at the same 442 K, $2\gamma/u=1.8\times10^{-3}$ K⁻¹ is below $\kappa$, and $b$ is slightly negative: the instability is gone. So measure $\gamma$ before applying these numbers to a device. A larger $K$ acts the other way: at the same current and edge times it lowers $u$ and raises $b$.

The edge times assume a gate that is well shielded from the drain, with a gate–drain capacitance of only 8 pF. In an unshielded fin device much of the depletion charge of the drift layer ends on the gate. The capacitance is then of order 100 pF, and with the same 40 mA of gate current the voltage transition takes microseconds. The critical frequency would be much lower. If both parts of the edge become slower in the same proportion, the critical frequency falls, but the junction temperature at which $G=1$ stays the same.

Several omissions shift the limit. Temperature-dependent heat conduction lowers it. If conductivity falls as $T^{-1.2}$, a hotter die also sheds heat less well, and the critical frequency drops from 137 to about 115 kHz. That estimate takes $R_{th}=2$ K/W at the new operating point and puts the whole die at junction temperature, which overstates the drop. Crystal direction acts the other way: for the assumed die thickness of 100 μm, the better-conducting one cuts the die's part of $R_{th}$ from 1.06 to 0.59 K/W if the whole die is again put at junction temperature. Since $\Delta T_{sw}\propto fR_{th}$ and conduction heating is small, the limit then rises by roughly 30 %; the temperature gradient in the die makes the gain somewhat smaller.

A constant output capacitance of 217 pF per device changes the energy slope by less than 1 %. A source inductance of 1 nH per device, inside the gate loop, delays the current response by about 9 ns, short beside $t_v$. The delay grows in proportion to the inductance: at 5 to 10 nH, as in leaded packages without a separate source lead for the gate, it is no longer short, and a linearized estimate lowers $dE/dT$ by about 20 to 45 %, which favours sharing. The temperature swing within one edge is about 2 K.

Real gate–drain capacitance varies with voltage, so the drain does not fall linearly. If that halved the area under the voltage transition, the slope $dE/dT$ would drop from 1.84 to 1.23 μJ/K. At the same junction temperature, $G=1$ would then need about 1.5 times the frequency. The value of 137 kHz belongs to this parameter set. What carries over to another design that meets the model's assumptions is the comparison of $b\,\Delta T_{sw}$ with $1+a\,\Delta T_{on}$, as a test for small differences. With more than two devices, a mismatch or a large disturbance can end the sharing well before $G$ reaches one, so a margin is needed.

## Table of computed values

```
Bus 600 V; current per device 5.0 A; duty 0.5
Gate slope 0.020 V/ns; voltage time 120 ns
Gate: 40 mA, Ciss 2.0 nF, Cgd 8 pF, on-level 8.0 V
Vth(300 K) 2.50 V; gamma 5.0 mV/K
K(300 K) 12.0 A/V^2, exponent 1.0
Area 0.10 cm2; drift layer 10 um, doping 1.0e+16 cm^-3
Mobility(300 K) 130 cm2/Vs, exponent 1.8; permittivity 10
Sink 310 K; Rth 2.0 K/W; Cth 10 mJ/K; time constant 20 ms
--- critical point ---
Critical frequency 137.2 kHz; junction 442.1 K
Vth there 1.790 V; K 8.144 A/V^2
Plateau overdrive 1.108 V; zero-coefficient 4.42 V
R_on 116.2 mOhm, drift part 96.5 mOhm
a = 3.627 1e-3/K; b = 7.824 1e-3/K
Edge energy 235.4 uJ; simulated 236.4 uJ
Edge energy slope 1.842 uJ/K; simulated 1.848 uJ/K
Rise: switching 129.2 K, conduction 2.91 K
Gain parts: b*dT_sw 1.0105, a*dT_on 0.0105
Conduction power slope: formula -5.27 mW/K, device law -5.27 mW/K
Four devices: common gain 0.0449, difference gains 1.0000 1.0000 1.0000
Difference gain with constant threshold -0.303
--- hot device at 20 K difference ---
On-state share 48.19 %; plateau share 53.38 %; simulated 53.36 %
Threshold lead 100 mV, turn-on lead 5.0 ns
--- thermal evolution ---
Rate of difference at 0.95 f_c: -2.384 1/s
Rate of difference at 1.05 f_c: 2.371 1/s
1 mV mismatch at 0.80 f_c: formula 1.1081 K, run 1.1081 K
20 mV at 0.50 f_c: G 0.511, T 378.5 and 372.8 K, hot share 52.0 %
20 mV at 0.80 f_c: G 0.808, T 426.4 and 404.3 K, hot share 54.7 %
20 mV at 0.95 f_c: G 0.952, T 481.2 and 392.9 K, hot share 65.8 %
20 mV at 0.95 f_c, constant threshold: difference 3.85 K
Equal devices at 1.05 f_c: G 1.047, T 562.7 and 353.4 K
Final hot share at 1.05 f_c 83.5 %
--- neglected effects ---
Output capacitance 217 pF changes energy slope by -0.8 %
Source inductance 1 nH: current lag 9.0 ns
Temperature swing in one edge 2.42 K
Die resistance 1.06 K/W (k300 15 W/mK), 0.59 K/W (k300 27 W/mK)
Critical frequency with k falling as T^-1.2: 114.7 kHz
Depletion width 8.14 um; peak field 1.47 MV/cm
Ratio to a rough 8 MV/cm breakdown field 0.18
Plateau overdrive / (kT/q) 29.1
Doping / band density of states 0.0015
```
